# Wannier Spread of a Dimerized p Chain from Bloch-State Overlaps

## Definitions and conventions

Take an infinite chain along $x$ with one $p_\sigma$ orbital per atom and two atoms per cell of length $a$. Atom A of cell $n$ sits at $na$, atom B at $na+d$. The hopping is $t_1>0$ across the bond of length $d$ and $t_2>0$ across the bond of length $a-d$. All site energies are equal and set to zero. One electron per orbital, counting both spins, fills the lower of the two bands. The position operator is taken as diagonal in the orbitals, with the atomic positions as its values; the size of the orbital itself is added at the end.

A Bloch state has the amplitude $e^{ikx}u_\alpha(k)$ on an atom of type $\alpha$ at $x$, with $\sum_\alpha|u_\alpha|^2=1$. In this convention the Bloch matrix element from B to A is

$$f(k)=t_1e^{ikd}+t_2e^{-ik(a-d)},$$

because the two B neighbours of an A atom lie at $+d$ and $-(a-d)$. The energies are $\pm|f|$, with

$$|f|^2=t_1^2+t_2^2+2t_1t_2\cos ka .$$

The smallest $|f|$ is $|t_1-t_2|$, at $ka=\pi$, and the largest is $t_1+t_2$. The gap and the total width of the two bands are therefore

$$E_g=2|t_1-t_2|,\qquad W=2(t_1+t_2).$$

Let $P$ project on the filled band for one spin and let $Q=1-P$. The Wannier function of cell $n$ is $w_n$. Its spread is the variance of position. Inserting $1=P+Q$ between the two factors of $x$ splits it:

$$\langle x^2\rangle-\langle x\rangle^2=\Omega+\sum_{n\ne0}|\langle w_n|x|w_0\rangle|^2,\qquad \Omega=\langle w_0|xQx|w_0\rangle .$$

The sum depends on the phases chosen for the Bloch states. The quantity $\Omega$ does not, as the next section shows, and it is the target. Physically it measures how far the electrons of a bond reach along the chain.

## From the spread to a derivative of Bloch states

The Wannier amplitude on an atom at $x$ is $w_0(x)=(a/2\pi)\int dk\,e^{ikx}u_\alpha(k)$, over one zone. Multiply by $x$, write $xe^{ikx}=-i\partial_ke^{ikx}$ and integrate by parts. The product $e^{ikx}u_\alpha$ is periodic in $k$, so the boundary term vanishes and

$$x\,w_0(x)=\frac{a}{2\pi}\int dk\,e^{ikx}\,i\partial_ku_\alpha(k).$$

The projector $Q$ removes the component of $\partial_ku$ along $u$. Parseval's theorem then gives

$$\Omega=\frac{a}{2\pi}\int dk\,\left[\langle\partial_ku|\partial_ku\rangle-|\langle u|\partial_ku\rangle|^2\right].$$

A phase change $u\to e^{i\chi(k)}u$ adds $i\chi'u$ to the derivative. This is parallel to $u$ and is removed by the projection.

In one dimension with one filled band, $\Omega$ is also the smallest attainable spread. The off-diagonal elements are Fourier coefficients of $A(k)=i\langle u|\partial_ku\rangle$:

$$\langle w_n|x|w_0\rangle=\frac{a}{2\pi}\int dk\,e^{ikna}A(k).$$

A phase $\chi$ changes $A$ to $A-\chi'$. Choose $\chi'$ equal to $A$ minus its zone average. This $\chi'$ integrates to zero, so $\chi$ is periodic and allowed. The new $A$ is constant, every element with $n\neq0$ vanishes, and the spread equals $\Omega$. These Wannier functions are eigenvectors of $PxP$.

## The naive derivative and its repair

Use $N$ intervals of length $\Delta=2\pi/(Na)$ and let $M_j=\langle u_j|u_{j+1}\rangle$. The naive scheme diagonalizes at each $k_j$ and replaces $\langle\partial_ku|\partial_ku\rangle$ by

$$\frac{\|u_{j+1}-u_j\|^2}{\Delta^2}=\frac{2-2\,\mathrm{Re}\,M_j}{\Delta^2}.$$

A diagonalization routine returns each vector with an arbitrary phase. If the phases are random, $\mathrm{Re}\,M_j$ averages to zero and the estimate is $2/\Delta^2=N^2a^2/(2\pi^2)$. It grows without limit as the mesh is refined and contains nothing about the chain.

The repair is to discretize the projected derivative as a whole. Subtract the part of the difference along $u_j$, for which $\langle u_j|u_{j+1}-u_j\rangle=M_j-1$:

$$2-2\,\mathrm{Re}\,M_j-|M_j-1|^2=1-|M_j|^2 .$$

The arbitrary phases now cancel before anything is added up. This gives the linear estimator

$$\Omega_{\rm lin}=\frac1N\sum_j\frac{1-|M_j|^2}{\Delta^2}.$$

Since $-\ln(1-y)=y+y^2/2+\dots$, the logarithmic estimator

$$\Omega_{\log}=-\frac1N\sum_j\frac{\ln|M_j|^2}{\Delta^2}$$

has the same limit for fine meshes.

The last overlap needs care. Since $f(k+2\pi/a)=e^{2\pi id/a}f(k)$, the state at the end of the zone is not the first vector again: its B component carries an extra phase $e^{-2\pi id/a}$. Diagonalizing the Bloch matrix at the end point, with positions in its phases, includes this factor. Reusing the first vector unchanged would insert a false jump.

## What the overlaps converge to

Write $f=|f|e^{i\varphi}$. The lower eigenvector is $u=(1,-e^{-i\varphi})/\sqrt2$: its first row gives $f\cdot(-e^{-i\varphi})=-|f|$, and its second gives $f^*=|f|e^{-i\varphi}$, as required for energy $-|f|$. Hence

$$|M_j|^2=\left|\frac{1+e^{-i\Delta\varphi_j}}2\right|^2=\cos^2\frac{\Delta\varphi_j}{2}.$$

For small steps both estimators tend to $\Omega=\langle\varphi'^2\rangle/4$, where brackets now mean the zone average.

To find $\varphi'$, factor $f=e^{ikd}(t_1+t_2e^{-ika})$ and take the imaginary part of $f'/f$:

$$\varphi'=d-a\,\frac{t_2^2+t_1t_2\cos ka}{|f|^2}.$$

The numerator equals $\tfrac12|f|^2-\tfrac12(t_1^2-t_2^2)$. With $\delta=d-a/2$,

$$\varphi'=\delta+\frac a2\,\frac{t_1^2-t_2^2}{|f|^2}.$$

Two averages are needed. Let $t_>$ be the larger hopping and $r<1$ the ratio of the smaller to the larger, so that $|f|^2=t_>^2(1+r^2+2r\cos ka)$. Summing two geometric series gives

$$\frac{1-r^2}{1+r^2+2r\cos ka}=\sum_{m=-\infty}^{\infty}(-r)^{|m|}e^{imka}.$$

The average of the left side is the $m=0$ term, 1. The average of its square is $\sum_mr^{2|m|}=(1+r^2)/(1-r^2)$. Restoring the powers of $t_>$,

$$\left\langle\frac1{|f|^2}\right\rangle=\frac1{|t_1^2-t_2^2|},\qquad
\left\langle\frac1{|f|^4}\right\rangle=\frac{t_1^2+t_2^2}{|t_1^2-t_2^2|^3}.$$

Squaring $\varphi'$ and averaging, with $s=\mathrm{sign}(t_1-t_2)$,

$$\Omega=\frac14\left[\delta^2+sa\delta+\frac{a^2}{4}\frac{t_1^2+t_2^2}{|t_1^2-t_2^2|}\right].$$

Finally $t_1^2+t_2^2=(W^2+E_g^2)/8$ and $|t_1^2-t_2^2|=WE_g/4$, so

$$\boxed{\Omega=\frac{\delta^2+sa\delta}{4}+\frac{a^2}{32}\left(\frac W{E_g}+\frac{E_g}W\right)}$$

As the hoppings become equal, $W/E_g$ dominates and $\Omega E_g\to a^2W/32$. In the opposite limit $t_2=0$ one has $W=E_g$ and $s=1$, so $\Omega=(\delta+a/2)^2/4=d^2/4$. This is the variance of an electron shared equally by two atoms a distance $d$ apart.

## A worked chain

The parameters are rough values in the regime of antimony: $a=0.62$ nm, bonds of 0.29 and 0.33 nm, and a hopping of 2 eV at 0.31 nm that scales as the inverse square of the bond length. Then

$$t_1=2\left(\frac{0.31}{0.29}\right)^2=2.285\ \text{eV},\qquad t_2=2\left(\frac{0.31}{0.33}\right)^2=1.765\ \text{eV},$$

which gives $E_g=1.041$ eV and $W=8.101$ eV. With $\delta=-0.02$ nm and $s=1$, the first term is $(0.0004-0.0124)/4=-0.0030\ \text{nm}^2$. The second is $0.012013\times(7.782+0.1285)=0.0950\ \text{nm}^2$. Hence

$$\Omega=0.0920\ \text{nm}^2,\qquad \sqrt\Omega=0.303\ \text{nm}.$$

The root-mean-square extent is about one bond length.

A test without Bloch states uses an open chain of 240 cells that begins and ends with a strong bond. The position operator is projected on the filled states and diagonalized. The variance of a central eigenvector is $0.092028\ \text{nm}^2$, the value of the formula to the digits printed.

For fine meshes the errors of both estimators fall as $1/N^2$, with a smaller prefactor for the logarithmic one. At $N=20$ the linear one gives 0.0809 and the logarithmic one $0.0883\ \text{nm}^2$, which are 12% and 4% below the formula. At $N=160$ the deficits are 0.22% and 0.04%.

## The second failure: a mesh that does not follow the gap

Gauge invariance does not make a fixed mesh safe. Near the zone boundary put $\kappa=ka-\pi$. For a small gap, $|f|^2\approx E_g^2/4+W^2\kappa^2/16$, and the large part of the phase slope is a Lorentzian:

$$\varphi'\approx s\,\frac{aw}{w^2+\kappa^2},\qquad w=\frac{2E_g}{W}.$$

However small the gap, this part of the phase turns by $\pi$ in total, half of it within $|\kappa|<w$. The squared slope scales as $1/w^2$ over a width proportional to $w$, which is the origin of the inverse gap:

$$\Omega\approx\frac14\,\frac1{2\pi}\int\frac{a^2w^2\,d\kappa}{(w^2+\kappa^2)^2}=\frac{a^2}{16w}=\frac{a^2W}{32E_g}.$$

The mesh must resolve this window. Expanding about the midpoint of each interval,

$$\Delta\varphi=\Delta\,\varphi'+\frac{\Delta^3}{24}\varphi'''+\dots,\qquad
(\Delta\varphi)^2=\Delta^2\varphi'^2+\frac{\Delta^4}{12}\varphi'\varphi'''+\dots$$

The estimators use $\sin^2(y/2)=y^2/4-y^4/48+\dots$ and $-\ln\cos^2(y/2)=y^2/4+y^4/96+\dots$. Periodicity gives $\langle\varphi'\varphi'''\rangle=-\langle\varphi''^2\rangle$, and midpoint sums of a smooth periodic function bring no further error of order $\Delta^2$. Therefore

$$\Omega_{\rm lin}-\Omega\approx-\frac{\Delta^2}{48}\left(\langle\varphi''^2\rangle+\langle\varphi'^4\rangle\right),$$

$$\Omega_{\log}-\Omega\approx\Delta^2\left(-\frac{\langle\varphi''^2\rangle}{48}+\frac{\langle\varphi'^4\rangle}{96}\right).$$

For the Lorentzian, $\langle\varphi''^2\rangle=a^4/(8w^3)$ and $\langle\varphi'^4\rangle=5a^4/(32w^3)$. Divide by $\Omega=a^2/(16w)$ and use $\Delta a/w=\pi W/(NE_g)$. The errors relative to $\Omega$ are, to leading order,

$$\epsilon_{\rm lin}=-\frac{3\pi^2}{32}\left(\frac{W}{NE_g}\right)^2,\qquad
\epsilon_{\log}=-\frac{\pi^2}{64}\left(\frac{W}{NE_g}\right)^2 .$$

The logarithm has the smaller error because its quartic term partly cancels the curvature term. A test with $t_1=2.02$ eV, $t_2=1.98$ eV, $\delta=0$ and $N=4000$ found the coefficients $-0.9243$ and $-0.1541$, against the derived $-0.9253$ and $-0.1542$.

This gives the mesh rule. For a relative error of size $\epsilon$, the logarithmic estimator needs

$$N\approx\frac{\pi}{8\sqrt{\epsilon}}\,\frac W{E_g}.$$

An error of $10^{-3}$ needs about $12\,W/E_g$ intervals. The rule holds for a small gap and a mesh that already resolves the window; at $N=20$ in the worked chain it would predict an error of 2.3%, whereas the actual one is 4% for the mesh starting at $k=0$ and 0.4% for the same mesh shifted by half an interval.

Suppose instead that $N$ is held fixed while the gap closes. Take $\delta=0$ and an odd mesh starting at $k=0$, so that one interval straddles $ka=\pi$ symmetrically. In the limit the whole jump of $\pi$ falls in that interval, where $|M|^2\to0$, while all other overlaps have modulus one. The linear estimator saturates:

$$\Omega_{\rm lin}\to\frac1{N\Delta^2}=\frac{Na^2}{4\pi^2}.$$

For the logarithmic one, the interval ends lie at $\kappa=\pm h$ with $h=\pi/N$. The phase step is $2\arctan(h/w)\approx\pi-2w/h$, so $|M|^2\approx(w/h)^2$ and

$$\Omega_{\log}\approx\frac{Na^2}{4\pi^2}\,2\ln\frac hw .$$

It grows, but only as the logarithm of the inverse gap. On an even mesh a point lies at $ka=\pi$, the jump is split into two steps of $\pi/2$, and the logarithmic estimator saturates as well, at $2\ln2\,Na^2/(4\pi^2)$. With $N=101$, mean hopping 2 eV and a gap of $10^{-4}$ eV, the estimators return 0.983 and $14.0\ \text{nm}^2$. The true value is $961\ \text{nm}^2$. A smooth-looking result on one mesh is no evidence of convergence; $W/(NE_g)$ has to be checked.

## The resulting scheme and the divergence

The two failures fix the algorithm:

1. Find $E_g$ and $W$, and choose $N$ from the mesh rule.
2. Diagonalize the Bloch matrix, with atomic positions in its phases, at $N+1$ points including both ends of the zone.
3. Form $|M_j|^2$ for neighbouring points and evaluate $\Omega_{\log}$.
4. Repeat for each pair of hoppings, with $N$ proportional to $W/E_g$.

To approach equal hoppings along a physical path, hold $a$ fixed and let the bonds be $a/2\mp u$, with the same inverse-square law. Halving $u$ repeatedly from 0.02 nm, with $N\approx60\,W/E_g$, gives for example:

| $E_g$ (eV) | $N$ | $\Omega_{\log}$ (nm²) | ratio to $a^2W/(32E_g)$ |
|---|---|---|---|
| 1.0409 | 467 | 0.0920 | 0.98438 |
| 0.2582 | 1861 | 0.3721 | 0.99893 |
| 0.0161 | 29761 | 5.958 | 0.99995 |

The local exponent $d\ln\Omega/d\ln E_g$ goes from $-1.0033$ between the first two gaps of the full sweep to $-1.0000$ between the last two.

The early departure follows from the closed formula. Here $\delta=-u$ and $s=1$, so the ratio is

$$1+\left(\frac{E_g}W\right)^2-\frac{8u(a-u)}{a^2}\,\frac{E_g}W .$$

To leading order the hopping law gives $E_g/W\approx4u/a$, and the ratio becomes $1-16u^2/a^2$. The correction is quadratic in the distortion. At the smallest gap the remaining deficit of $5\times10^{-5}$ is mostly mesh error, for which the rule gives $0.154/60^2=4\times10^{-5}$. The same relation turns the limit law into $\Omega\approx a^3/(128u)$: for small distortion, fixed cell and this hopping law, the spread is inverse in the bond-length difference.

## A different way to open the gap

In a compound such as GeTe the two atoms differ. Let the site energies be $\pm m$ while the hoppings are equal, $t_1=t_2=t$, and $\delta=0$. Then $f=2t\cos(ka/2)$ is real, and the Bloch matrix points at an angle $\theta$ with $\tan\theta=f/m$. Its real eigenvector turns by half that angle, so $|M_j|^2=\cos^2(\Delta\theta_j/2)$ and $\Omega=\langle\theta'^2\rangle/4$. Near the zone boundary $f\approx-t\kappa$, hence

$$|\theta'|\approx\frac{aw}{w^2+\kappa^2},\qquad w=\frac mt .$$

Now $E_g=2m$ and $W\approx4t$, so again $w=2E_g/W$ and $\Omega\to a^2W/(32E_g)$. For $t=2$ eV and a gap of 0.05 eV, the overlaps give 0.99995 of this limit evaluated with the exact width $W=2\sqrt{m^2+4t^2}$; about $10^{-5}$ of the deficit is mesh error. In this model the gap controls the divergence, whichever of the two terms opens it. Equal bond lengths alone do not make the spread diverge when the atoms differ, because $m$ keeps the gap open.

## How far the chain represents a material

Antimony is an elemental phase-change material with three $p$ electrons per atom, which suits half filling without alternating site energies. The bond lengths above are roughly those of its crystal. The gap of 1.04 eV is not: crystalline antimony is a semimetal. The chain is a model of $p$ bonding, and it leaves out electron interaction beyond what the hoppings contain. Some other omissions can be sized with the same bonds and hoppings.

**Orbital size.** Let $\xi$ be the position within an orbital. Its mean vanishes by symmetry. If position elements between atoms are neglected, $\langle\xi^2\rangle$ simply adds to the variance of every Wannier function. A restricted open-shell Hartree–Fock calculation of the free Sb atom, with the def2-TZVP basis and its effective core potential, gives $0.0160\ \text{nm}^2$. Simple addition would raise the spread by 17%, to $0.108\ \text{nm}^2$, but the neglect is not justified here: these atomic orbitals overlap by $-0.34$ and $-0.29$ across the two bonds. If the orthonormal orbitals of the chain are taken as the Löwdin-orthogonalized atomic ones and all position elements are kept, the spread is about $0.094\ \text{nm}^2$, a rise of only 2 to 3%. The correction therefore depends on which orbitals the model stands for, and the additive value overstates it for this choice.

**Coupling between chains.** A three-dimensional nearest-neighbour model with right-angled bonds allows chains along $x$, $y$ and $z$ to couple. The quantity compared is the $x$ part of $\Omega$ per spin, summed over the valence bands, which is $0.0922\ \text{nm}^2$ without coupling. On a $10\times10$ transverse mesh, a $\pi$ hopping of 0.5 eV raises it to about 0.098, and an added spin–orbit splitting of 0.6 eV to about $0.099\ \text{nm}^2$, in all about 7%. The smallest direct gap on the mesh falls meanwhile to 0.44 eV. Finer meshes move the two values only to about 0.0983 and $0.0992\ \text{nm}^2$, a total rise of about 7.5%, and a local minimization of the direct gap also ends at 0.44 eV.

Adding an $s$ level 9 eV below the $p$ level, with $sp$ and $ss$ hoppings of 1.5 and $-0.7$ eV, changes the situation. A $10\times10$ transverse mesh gives $0.135\ \text{nm}^2$ and a smallest gap of 0.07 eV; an $8\times8$ mesh gives $0.096\ \text{nm}^2$ and 0.33 eV. These values are not converged, so the effect of $s$–$p$ mixing on the spread remains undetermined here. Small-gap regions that one mesh meets and the other misses may contribute to the difference, but this was not tested. There is also a physical limit. A direct gap remains at each mesh point, but the valence and conduction bands overlap in energy, so this model is a semimetal. Filling the valence bands at every $k$ is then not its ground state, and the values above describe that group of bands only. The model also omits the on-site $s$–$p$ dipole. The inverse-gap law has been established for uncoupled chains and should not be carried over to this coupled case.

**Disorder and temperature.** Static, independent displacements of 0.01 nm rms, a rough room-temperature size, were applied to 12 rings of 400 atoms. The mean spread is $0.096\pm0.002\ \text{nm}^2$ (standard error), too small a sample to resolve the shift from 0.092. A sample of 250 rings of 200 atoms gives $0.0974\pm0.0005\ \text{nm}^2$, so the spread does rise, by about 6%. The mean gap of these 400-atom rings drops clearly, to 0.74 eV. This value depends on the ring length and is not a limit for a long chain. Thermal excitation across the undisturbed gap is negligible at 300 K, with $e^{-E_g/2k_BT}\approx2\times10^{-9}$.

Of the omissions examined here, the coupling between chains, with its $s$–$p$ mixing, is the one whose effect remains least certain. The spread can still serve to compare distortions within one stated model, provided the filled and empty bands do not overlap in energy and the mesh follows the smallest gap. The remaining values of the mesh study and the sweep are in the numerical output.

## Calculated quantities

```
cell a = 0.620 nm, bonds = 0.290, 0.330 nm
hopping at 0.310 nm = 2.000 eV
hoppings t1, t2 = 2.2854, 1.7649 eV
gap = 1.0409 eV, total width = 8.1006 eV
spread from formula = 0.092028 nm^2
root of spread = 0.3034 nm
limit law a^2 W/(32 Eg) = 0.093484 nm^2
spread from open-chain PxP = 0.092028 nm^2
Mesh: N, linear estimate, logarithmic estimate (nm^2)
    10  0.061584  0.073198
    20  0.080948  0.088321
    40  0.088996  0.091473
    80  0.091240  0.091892
   160  0.091829  0.091994
mesh-error coefficients found = -0.9243, -0.1541
mesh-error coefficients derived = -0.9253, -0.1542
Sweep: bond difference (nm), gap (eV), N, spread (nm^2),
       spread/limit law, local exponent
  0.040000 1.04091    467 0.09202 0.98438    --
  0.020000 0.51720    931 0.18563 0.99593 -1.00328
  0.010000 0.25820   1861 0.37209 0.99893 -1.00096
  0.005000 0.12905   3721 0.74460 0.99970 -1.00026
  0.002500 0.06452   7441 1.48941 0.99989 -1.00007
  0.001250 0.03226  14881 2.97894 0.99994 -1.00002
  0.000625 0.01613  29761 5.95793 0.99995 -1.00000
N = 101, gap 1e-4 eV: linear = 0.98343, log = 14.01653 nm^2
  saturation value = 0.98343, true = 961.00 nm^2
site-energy gap 0.050 eV: spread/limit = 0.99995
Sb atom ROHF/def2-TZVP: p-orbital <x^2> = 0.01599 nm^2
  spread with orbital extent = 0.10802 nm^2
3D inputs: pi 0.5, sp 1.5, ss -0.7, s level -9.0, spin-orbit splitting 0.6 eV
3D uncoupled chains: spread = 0.09223 nm^2
  pi, 10x10: 0.09785 nm^2, least mesh gap 0.934 eV
  pi + spin-orbit, 10x10: 0.09851 nm^2, least mesh gap 0.441 eV
  all, 10x10: 0.13525 nm^2, least mesh gap 0.074 eV
  all, 8x8: 0.09633 nm^2, least mesh gap 0.330 eV
displacements 0.010 nm rms, 12 rings of 400 atoms:
  spread = 0.09595 +/- 0.00232 nm^2, mean gap = 0.736 eV
300 K: kT = 0.02585 eV, exp(-Eg/2kT) = 1.81e-09
```
